# Quadratic Heavy–Light Correction to the Binding of a Spherical Acceptor: test program

```python
"""Spherical acceptor: quadratic dependence of binding on heavy-light coupling.

Result under test:  B/R0 = 1 + c mu^2 + O(mu^4),  c = 35/6 - pi^2/2.
H = p^2 + mu*[(5/4)p^2 - (p.J)^2] - 2/r, J = 3/2, energy unit R0 = Ry/(eps^2 gamma1),
length unit a = a_Bohr*eps*gamma1.  The 1s envelope 2 exp(-r) drives the L=2 wave
mu*g(r)*M(n)*chi with M(n) = 5/4 - (n.J)^2 and source S = 2 exp(-r)(1 + 1/r).
"""
import itertools
from math import factorial, pi, sqrt, exp
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre

mp.mp.dps = 30
c_formula = 35 / 6 - pi**2 / 2

# ---------- angular algebra with explicit spin matrices ----------
m_values = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.zeros((4, 4), complex)
for i in range(3):
    raising[i, i + 1] = sqrt(3.75 - m_values[i + 1] * (m_values[i + 1] + 1))
J = [(raising + raising.conj().T) / 2,
     (raising - raising.conj().T) / 2j,
     np.diag(m_values).astype(complex)]
one4 = np.eye(4)


def quadratic_form(tensor):
    """(5/4) trace(tensor) - sum_ij tensor_ij J_i J_j"""
    result = 1.25 * np.trace(tensor) * one4
    for i, j in itertools.product(range(3), repeat=2):
        result = result - tensor[i, j] * J[i] @ J[j]
    return result


# icosahedron vertices average polynomials up to degree 5 exactly
golden = (1 + sqrt(5)) / 2
directions = []
for s1, s2 in itertools.product((1, -1), repeat=2):
    vertex = np.array([0, s1, s2 * golden]) / sqrt(1 + golden**2)
    directions += [np.roll(vertex, k) for k in range(3)]

generic = np.array([0.36, -0.48, 0.80])
M_generic = quadratic_form(np.outer(generic, generic))
assert np.allclose(M_generic @ M_generic, one4, atol=1e-12)
assert np.allclose(quadratic_form(np.eye(3)), 0, atol=1e-12)  # traceless: pure L=2

# coupling applied to the 1s envelope through Cartesian second derivatives
x, y, z = sp.symbols("x y z", real=True)
envelope = 2 * sp.exp(-sp.sqrt(x**2 + y**2 + z**2))
point = 1.3 * generic
place = dict(zip((x, y, z), point))
hessian = np.array(sp.hessian(envelope, (x, y, z)).subs(place).evalf(), dtype=float)
source_at_point = 2 * exp(-1.3) * (1 + 1 / 1.3)
assert np.allclose(quadratic_form(-hessian), -source_at_point * M_generic, atol=1e-10)


# ---------- closed-form solution of the driven L=2 equation ----------
def h_closed(r):
    r = mp.mpf(r)
    v1 = 1 + 3 / r + mp.mpf(9) / (2 * r**2) + 3 / r**3
    return (r + mp.mpf(17) / 6 + 6 / r + 6 / r**2
            - v1 * (mp.log(2 * r) + mp.euler)
            + 3 * (r - 2) * mp.exp(2 * r) * mp.e1(2 * r) / (2 * r**3))


def g_closed(r):
    return mp.exp(-r) * h_closed(r)


def source(r):
    return 2 * mp.exp(-r) * (1 + 1 / r)


worst_residual = 0.0
for radius in (mp.mpf("0.3"), mp.mpf(1), mp.mpf(4)):
    g = g_closed(radius)
    left = (-mp.diff(g_closed, radius, 2) - 2 * mp.diff(g_closed, radius) / radius
            + 6 * g / radius**2 - 2 * g / radius + g)
    worst_residual = max(worst_residual, float(abs(left - source(radius))))
assert worst_residual < 1e-8
g_slope_origin = float(g_closed(mp.mpf("0.001")) / mp.mpf("0.001"))
assert abs(g_slope_origin - 0.5) < 0.01       # next term is of order r ln r
assert abs(float(h_closed(200)) / 200 - 1) < 0.05  # next term is of order ln(r)/r

# the region below 1e-4 contributes less than 1e-11 and is cut to avoid cancellation
pieces = [mp.mpf("0.0001"), 1, 5, 20, 60]
c_quadrature = float(mp.quad(lambda r: source(r) * g_closed(r) * r**2, pieces))
d_weight = float(mp.quad(lambda r: (g_closed(r) * r)**2, pieces))
assert abs(c_quadrature - c_formula) < 1e-9

# ---------- Sturmian overlaps, norms and sum ----------
for n in range(3, 8):
    def sturmian(r):
        return np.exp(-r) * (2 * r)**2 * eval_genlaguerre(n - 3, 5, 2 * r)
    overlap = quad(lambda r: sturmian(r) * 2 * np.exp(-r) * (r**2 + r), 0, 50, limit=200)[0]
    norm = quad(lambda r: sturmian(r)**2 * r, 0, 70, limit=300)[0]
    norm_formula = (n + 2) * (n + 1) * n * (n - 1) * (n - 2) / 4
    assert abs(overlap - 3 * n) < 1e-6
    assert abs(norm / norm_formula - 1) < 1e-6
terms = [18 * n / ((n - 1)**2 * (n - 2) * (n + 1) * (n + 2)) for n in range(3, 3001)]
assert abs(sum(terms) - c_formula) < 1e-8     # the omitted tail is about 2e-10

# ---------- coupled two-channel problem in an exponential basis ----------
powers = np.arange(-3, 10)
alpha = 1.8**powers.astype(float)
ai, aj = alpha[:, None], alpha[None, :]
total = ai + aj


def moment(k):
    """integral of r^k exp(-total r)"""
    return factorial(k) / total**(k + 1)


S0 = moment(2)
H0 = ai * aj * moment(2) - 2 * moment(1)
S2 = moment(4)
H2 = 7 * moment(2) - total * moment(3) + ai * aj * moment(4) - 2 * moment(3)
coupling = -(aj**2 * moment(3) + aj * moment(2))  # rows L=2, columns L=0
n0, n2 = np.sqrt(np.diag(S0)), np.sqrt(np.diag(S2))
drive = -2 * coupling[:, list(powers).index(0)] / n2
S0, H0 = S0 / np.outer(n0, n0), H0 / np.outer(n0, n0)
S2, H2 = S2 / np.outer(n2, n2), H2 / np.outer(n2, n2)
coupling = coupling / np.outer(n2, n0)
size = len(alpha)
zero = np.zeros((size, size))
S_full = np.block([[S0, zero], [zero, S2]])


def two_channel(mu):
    """binding in R0 and weight of the L=2 channel"""
    H_full = np.block([[H0, mu * coupling.T], [mu * coupling, H2]])
    energies, vectors = eigh(H_full, S_full)
    lower = vectors[size:, 0]
    return -energies[0], lower @ S2 @ lower


def response(gap):
    """<S|(H0 + 1 + gap)^-1|S> in the L=2 channel"""
    return drive @ np.linalg.solve(H2 + (1 + gap) * S2, drive)


assert abs(two_channel(0.0)[0] - 1) < 1e-8
mus = np.array([0.05, 0.10, 0.15])
ratios = [(two_channel(mu)[0] - 1) / mu**2 for mu in mus]
c_diag, quartic, _ = np.linalg.solve(np.vander(mus**2, 3, increasing=True), ratios)
assert abs(c_diag - c_formula) < 5e-5         # finite basis and three-point extrapolation
assert abs(response(0.0) - c_formula) < 5e-5  # finite basis
assert abs(two_channel(0.02)[1] / 0.02**2 / d_weight - 1) < 5e-3  # next order in mu^2

# ---------- example: rough parameters in the regime of silicon ----------
gamma1, gamma2, gamma3, eps = 4.2, 0.3, 1.4, 12.0
split_off, bond, temperature, density = 0.044, 2.35, 300.0, 1e16  # eV, angstrom, K, cm^-3
rydberg = const.value("Rydberg constant times hc in eV")
bohr = const.value("Bohr radius") * 1e10
R0 = rydberg / (eps**2 * gamma1)
a = bohr * eps * gamma1
mu = (4 * gamma2 + 6 * gamma3) / (5 * gamma1)


def luttinger_deviation(n):
    """anisotropic kinetic energy per p^2 in units of gamma1, minus one"""
    value = 2.5 * gamma2 * one4
    for i in range(3):
        value = value - 2 * gamma2 * n[i]**2 * J[i] @ J[i]
        for j in range(i):
            value = value - 2 * gamma3 * n[i] * n[j] * (J[i] @ J[j] + J[j] @ J[i])
    return value / gamma1


projection = np.mean([np.trace(luttinger_deviation(n) @ quadratic_form(np.outer(n, n))).real / 4
                      for n in directions])
assert abs(projection - mu) < 1e-12
mean_square = sum(luttinger_deviation(n) @ luttinger_deviation(n) for n in directions) / 12
mu2_warped = 4 * (2 * gamma2**2 + 3 * gamma3**2) / (5 * gamma1**2)
assert np.allclose(mean_square, mu2_warped * one4, atol=1e-12)

# split-off coupling: p-like orbitals times spin, projected on J=3/2 and J=1/2
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
LS = np.zeros((6, 6), complex)
for k in range(3):
    orbital = np.array([[-1j * float(sp.LeviCivita(k, i, j)) for j in range(3)]
                        for i in range(3)])
    LS += np.kron(orbital, pauli[k] / 2)
P = (LS + np.eye(6)) / 1.5
Q = np.eye(6) - P
within, outside = np.zeros((6, 6), complex), np.zeros((6, 6), complex)
for n in directions:
    band = np.kron(3 * np.outer(n, n) - np.eye(3), np.eye(2))
    within += P @ band @ P @ band @ P / 12
    outside += P @ band @ Q @ band @ P / 12
assert np.allclose(within, P, atol=1e-12) and np.allclose(outside, P, atol=1e-12)

B_quadratic = R0 * (1 + c_formula * mu**2)
B_full_ratio, weight_full = two_channel(mu)
B_full = R0 * B_full_ratio
shift_warping = R0 * c_formula * (mu2_warped - mu**2)
split_response = response(split_off / R0)
shift_split = R0 * mu**2 * split_response
# bare charge inside one bond length: first-order average only; this well is too
# strong for first order, and its full shift is about four times larger at mu = 0
coulomb = 2 * rydberg * bohr
shift_core = quad(lambda r: 4 / a**3 * np.exp(-2 * r / a) * r**2
                  * coulomb * (1 - 1 / eps) * (1 / r - 1 / bond), 0, bond)[0]
field_scale = B_full / a * 100                # eV/angstrom per charge to MV/cm
overlap_density = (1 / (4 * a * 1e-8))**3     # mean spacing of four envelope radii
kT = const.k * temperature / const.e
heavy, light = 1 / (gamma1 * (1 - mu)), 1 / (gamma1 * (1 + mu))
band_density = (2 * (2 * pi * const.m_e * const.k * temperature / const.h**2)**1.5
                * (heavy**1.5 + light**1.5) * 1e-6)
mass_action = band_density / 4 * exp(-B_full / kT)
holes = 2 * density / (1 + sqrt(1 + 4 * density / mass_action))
assert abs(holes**2 / (density - holes) / mass_action - 1) < 1e-6

print(f"c from closed formula: {c_formula:.8f} (R0)")
print(f"c from quadrature of S g r^2: {c_quadrature:.8f} (R0)")
print(f"c from Sturmian sum, n = 3 to 3000: {sum(terms):.8f} (R0)")
print(f"first three terms of that sum: {terms[0]:.5f} {terms[1]:.5f} {terms[2]:.5f} (R0)")
print(f"c from two-channel diagonalization: {c_diag:.6f} (R0)")
print(f"coefficient of mu^4 from diagonalization: {quartic:.3f} (R0)")
print(f"largest residual of the radial equation: {worst_residual:.1e} (dimensionless)")
print(f"g/r at r = 0.001: {g_slope_origin:.4f} (dimensionless)")
print(f"L=2 weight divided by mu^2: {d_weight:.6f} (dimensionless)")
for r in (0.5, 1, 2, 4):
    print(f"g at r = {r} a: {float(g_closed(mp.mpf(r))):.5f} (scaled units)")
for test_mu in (0.1, 0.2, 0.3, 0.5, 0.7):
    print(f"mu = {test_mu}: quadratic {1 + c_formula * test_mu**2:.5f},"
          f" two-channel {two_channel(test_mu)[0]:.5f} (R0)")
print(f"input gamma1, gamma2, gamma3: {gamma1} {gamma2} {gamma3} (dimensionless)")
print(f"input dielectric constant: {eps} (dimensionless)")
print(f"input split-off distance: {split_off} eV")
print(f"input bond length: {bond} angstrom")
print(f"input temperature: {temperature:.0f} K")
print(f"input acceptor density: {density:.1e} cm^-3")
print(f"mu: {mu:.5f}, mu^2: {mu**2:.5f} (dimensionless)")
print(f"heavy and light masses: {heavy:.4f} {light:.4f} (electron masses)")
print(f"R0: {R0:.6f} eV")
print(f"envelope radius a: {a:.3f} angstrom")
print(f"quadratic gain: {R0 * c_formula * mu**2:.6f} eV")
print(f"binding, quadratic formula: {B_quadratic:.6f} eV")
print(f"binding, full two-channel model: {B_full:.6f} eV")
print(f"higher orders in mu: {B_full - B_quadratic:.6f} eV")
print(f"L=2 weight, leading order: {mu**2 * d_weight:.4f} (dimensionless)")
print(f"L=2 weight, two-channel: {weight_full:.4f} (dimensionless)")
print(f"warped mean square replacing mu^2: {mu2_warped:.5f} (dimensionless)")
print(f"neglected warping, second order: {shift_warping:.6f} eV")
print(f"split-off distance over R0: {split_off / R0:.4f} (dimensionless)")
print(f"split-off response coefficient: {split_response:.5f} (R0)")
print(f"neglected split-off band, second order: {shift_split:.6f} eV")
print(f"short-range screening, first-order average (full shift is much larger): {shift_core:.6f} eV")
print(f"field scale B/(e a): {field_scale:.4f} MV/cm")
print(f"density at mean spacing 4a: {overlap_density:.2e} cm^-3")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"valence-band effective density, spherical heavy and light bands only: {band_density:.2e} cm^-3")
print(f"neutral acceptor fraction in this spherical model: {1 - holes / density:.5f} (dimensionless)")
print("every check passed")
```

Output:

```
c from closed formula: 0.89853113 (R0)
c from quadrature of S g r^2: 0.89853113 (R0)
c from Sturmian sum, n = 3 to 3000: 0.89853113 (R0)
first three terms of that sum: 0.67500 0.13333 0.04464 (R0)
c from two-channel diagonalization: 0.898527 (R0)
coefficient of mu^4 from diagonalization: 0.885 (R0)
largest residual of the radial equation: 5.4e-28 (dimensionless)
g/r at r = 0.001: 0.5009 (dimensionless)
L=2 weight divided by mu^2: 0.423021 (dimensionless)
g at r = 0.5 a: 0.19137 (scaled units)
g at r = 1 a: 0.25096 (scaled units)
g at r = 2 a: 0.20020 (scaled units)
g at r = 4 a: 0.05848 (scaled units)
mu = 0.1: quadratic 1.00899, two-channel 1.00907 (R0)
mu = 0.2: quadratic 1.03594, two-channel 1.03742 (R0)
mu = 0.3: quadratic 1.08087, two-channel 1.08875 (R0)
mu = 0.5: quadratic 1.22463, two-channel 1.29846 (R0)
mu = 0.7: quadratic 1.44028, two-channel 1.85687 (R0)
input gamma1, gamma2, gamma3: 4.2 0.3 1.4 (dimensionless)
input dielectric constant: 12.0 (dimensionless)
input split-off distance: 0.044 eV
input bond length: 2.35 angstrom
input temperature: 300 K
input acceptor density: 1.0e+16 cm^-3
mu: 0.45714, mu^2: 0.20898 (dimensionless)
heavy and light masses: 0.4386 0.1634 (electron masses)
R0: 0.022496 eV
envelope radius a: 26.671 angstrom
quadratic gain: 0.004224 eV
binding, quadratic formula: 0.026720 eV
binding, full two-channel model: 0.027821 eV
higher orders in mu: 0.001100 eV
L=2 weight, leading order: 0.0884 (dimensionless)
L=2 weight, two-channel: 0.0912 (dimensionless)
warped mean square replacing mu^2: 0.27483 (dimensionless)
neglected warping, second order: 0.001331 eV
split-off distance over R0: 1.9559 (dimensionless)
split-off response coefficient: 0.51133 (R0)
neglected split-off band, second order: 0.002404 eV
short-range screening, first-order average (full shift is much larger): 0.002347 eV
field scale B/(e a): 0.1043 MV/cm
density at mean spacing 4a: 8.24e+17 cm^-3
thermal energy kT: 0.02585 eV
valence-band effective density, spherical heavy and light bands only: 8.95e+18 cm^-3
neutral acceptor fraction in this spherical model: 0.01278 (dimensionless)
every check passed
```
